**Surface field of accumulated n-type silicon with Fermi–Dirac statistics**

The program tests $E_s^2=(2kTN_c/\varepsilon)[F_{3/2}(\eta_s)-F_{3/2}(\eta_b)-(\eta_s-\eta_b)F_{1/2}(\eta_b)]$. Here $E_s$ is the surface field, $N_c$ the effective density of states, $\varepsilon$ the silicon permittivity, $F_j$ the normalised Fermi integral, and $\eta_s$ and $\eta_b$ the surface and bulk values of $(E_F-E_c)/kT$. It asserts agreement with finite-difference solutions of the second-order Poisson equation in three cases, one of them with a degenerate bulk. It also asserts the derivative rule, the nondegenerate series, the flat-band and degenerate limits, and, on a grid of bendings, that Boltzmann statistics overstate the field. For $10^{17}$ cm⁻³ donors at 300 K and an oxide field of 5 MV/cm, the band bending is 0.246 V with Fermi–Dirac and 0.211 V with Boltzmann statistics. A self-consistent Schrödinger–Poisson calculation at the same field, with a hard wall at the oxide and no exchange or correlation, gives 0.400 V, so confinement outweighs the correction for statistics in this example. The output also sizes incomplete ionisation, nonparabolic bands, holes, oxide tunnelling and operation at 400 K.

## Numerical check

```python
"""First integral of Poisson's equation for accumulated n-type silicon.

Result under test:
  Es^2 = (2 k T Nc / eps) [F3/2(eta_s) - F3/2(eta_b) - (eta_s-eta_b) F1/2(eta_b)]
Es: surface field; Nc: effective density of states; eps: permittivity;
eta = (EF - Ec)/kT at the surface (s) and in the bulk (b);
Fj: Fermi integral normalised by Gamma(j+1).
Boltzmann limit: Es^2 = (2 k T ND / eps) [exp(u) - 1 - u], u = eta_s-eta_b.
SI units inside; engineering units in the printout. Potentials are in volts.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq
from scipy.special import ai_zeros, expit, gamma

q, k_B, h_planck = const.e, const.k, const.h
hbar, m0 = const.hbar, const.m_e

# Rough typical parameters of silicon and its thermal oxide
m_long, m_trans = 0.92, 0.19
eps_r_si, eps_r_ox = 11.7, 3.9
eps = eps_r_si * const.epsilon_0
temperature = 300.0
donors = 1e23
oxide_field = 5e8
oxide_thickness = 10e-9
donor_depth = 0.045
nonparabolicity = 0.5
gap = 1.12
barrier = 3.1
oxide_mass = 0.42

# With t = s^2 the integrand is even and smooth, so the trapezoid rule is accurate
s_nodes = np.linspace(0.0, 10.0, 101)
s_weights = np.full(s_nodes.size, s_nodes[1])
s_weights[0] *= 0.5


def fermi(j, eta):
    eta = np.asarray(eta, dtype=float)[..., None]
    integrand = 2 * s_nodes**(2 * j + 1) * expit(eta - s_nodes**2)
    return integrand @ s_weights / gamma(j + 1)


def density_of_states(T):
    mass = (m_long * m_trans**2)**(1 / 3) * m0
    return 6 * 2 * (2 * np.pi * mass * k_B * T / h_planck**2)**1.5


def bulk_eta(density, T):
    ratio = density / density_of_states(T)
    return brentq(lambda e: fermi(0.5, e) - ratio, -40, 30)


def bracket(eta_s, eta_b):
    return (fermi(1.5, eta_s) - fermi(1.5, eta_b)
            - (eta_s - eta_b) * fermi(0.5, eta_b))


def surface_field(eta_s, eta_b, T):
    return np.sqrt(2 * k_B * T * density_of_states(T) / eps
                   * bracket(eta_s, eta_b))


def boltzmann_field(u, density, T):
    return np.sqrt(2 * k_B * T * density / eps * (np.expm1(u) - u))


def surface_eta(field, eta_b, T):
    scale = 2 * k_B * T * density_of_states(T) / eps
    return brentq(lambda e: bracket(e, eta_b) - field**2 / scale, eta_b, 30)


def boltzmann_bending(field, density, T):
    scale = 2 * k_B * T * density / eps
    u = brentq(lambda y: np.expm1(y) - y - field**2 / scale, 0, 60)
    return u * k_B * T / q


def solve_poisson(density_function, phi, step, field, fixed_charge):
    """Newton solution of the second-order equation; phi = 0 at the far end."""
    for _ in range(400):
        n, dn = density_function(phi)
        right = np.append(phi[1:], 0.0)
        left = np.concatenate(([phi[1] + 2 * step * field], phi[:-1]))
        residual = (left - 2 * phi + right) / step**2
        residual -= q / eps * (n - fixed_charge)
        bands = np.zeros((3, phi.size))
        bands[0, 1:] = 1 / step**2
        bands[0, 1] = 2 / step**2
        bands[1] = -2 / step**2 - q / eps * dn
        bands[2, :-1] = 1 / step**2
        change = np.clip(solve_banded((1, 1), bands, -residual), -0.1, 0.1)
        phi = phi + change
        if np.max(np.abs(change)) < 1e-8:
            return phi
    raise AssertionError("Poisson solver did not converge")


def classical_density(eta_b, T):
    Nc, Vt = density_of_states(T), k_B * T / q

    def evaluate(phi):
        eta = eta_b + phi / Vt
        return Nc * fermi(0.5, eta), Nc * fermi(-0.5, eta) / Vt
    return evaluate


def subbands(phi, step, T):
    """Levels (eV from the bulk band edge) and densities, hard walls at both ends."""
    result = []
    ladders = ((2, m_long, m_trans), (4, m_trans, np.sqrt(m_long * m_trans)))
    for valleys, mass_z, mass_plane in ladders:
        hop = hbar**2 / (2 * mass_z * m0 * step**2 * q)
        levels, psi = eigh_tridiagonal(
            2 * hop - phi[1:], np.full(phi.size - 2, -hop), select='v',
            select_range=(-np.max(phi) - 0.01, 0.35))
        weight = np.vstack((np.zeros(levels.size), psi**2 / step))
        n2d = valleys * mass_plane * m0 * k_B * T / (np.pi * hbar**2)
        result.append((levels, weight * n2d))
    return result


def quantum_density(states, old_phi, eta_b, T):
    Vt = k_B * T / q

    def evaluate(phi):
        n, dn = np.zeros(phi.size), np.zeros(phi.size)
        for levels, weight in states:
            arg = eta_b + ((phi - old_phi)[:, None] - levels) / Vt
            n += np.sum(weight * np.logaddexp(0, arg), axis=1)
            dn += np.sum(weight * expit(arg), axis=1) / Vt
        return n, dn
    return evaluate


T = temperature
Vt = k_B * T / q
Nc = density_of_states(T)
eta_b = bulk_eta(donors, T)
field = eps_r_ox / eps_r_si * oxide_field
eta_s = surface_eta(field, eta_b, T)
phi_fd = (eta_s - eta_b) * Vt
phi_boltz = boltzmann_bending(field, donors, T)

# Fermi integrals against their definition, and the derivative rule
for j in (0.5, 1.5):
    for eta in (-5.0, 0.0, 4.0):
        direct = quad(lambda t: t**j * expit(eta - t), 0, 80, limit=200,
                      epsabs=1e-12, epsrel=1e-10)[0] / gamma(j + 1)
        assert abs(fermi(j, eta) / direct - 1) < 1e-6
        slope = (fermi(j, eta + 1e-4) - fermi(j, eta - 1e-4)) / 2e-4
        assert abs(slope / fermi(j - 1, eta) - 1) < 1e-6

# Second-order Poisson equation against the first integral
step = 0.05e-9
for test_eta_b, test_field in ((eta_b, 3e6), (2.0, 1e8), (eta_b, field)):
    test_density = classical_density(test_eta_b, T)
    fixed = Nc * fermi(0.5, test_eta_b)
    profile = solve_poisson(test_density, np.zeros(2000), step, test_field, fixed)
    expected = (surface_eta(test_field, test_eta_b, T) - test_eta_b) * Vt
    assert abs(profile[0] - expected) < 2e-4  # finite grid step
# The last profile is the example: centroid of its excess charge
excess = test_density(profile)[0] - donors
depth = step * np.arange(profile.size)
centroid_sum = (np.sum(depth * excess)
                / (np.sum(excess) - 0.5 * excess[0]))
assert abs(centroid_sum / (phi_fd / field) - 1) < 0.01

# Series, nondegenerate correction, flat-band and degenerate limits
a, b = -1.0, -4.0
series = sum((-1)**(k + 1) * k**-2.5
             * (np.exp(k * a) - np.exp(k * b) * (1 + k * (a - b)))
             for k in range(1, 60))
assert abs(series / bracket(a, b) - 1) < 1e-9
a, b = -5.0, -14.0
ratio = bracket(a, b) / (fermi(0.5, b) * (np.expm1(a - b) - (a - b)))
assert abs((1 - ratio) / (np.exp(a) / 2**2.5) - 1) < 0.01
small = 1e-3
assert abs(bracket(eta_b + small, eta_b)
           / (0.5 * fermi(-0.5, eta_b) * small**2) - 1) < 1e-3
large = 20.0
sommerfeld = (8 / (15 * np.sqrt(np.pi)) * large**2.5
              * (1 + 5 * np.pi**2 / (8 * large**2)))
assert abs(fermi(1.5, large) / sommerfeld - 1) < 1e-4

# Boltzmann statistics overstate the field at every positive bending
for u in np.linspace(0.1, 14, 50):
    assert surface_field(eta_b + u, eta_b, T) < boltzmann_field(u, donors, T)
    assert fermi(-0.5, eta_b + u) < fermi(0.5, eta_b + u)
assert phi_fd > phi_boltz
eta_five = brentq(lambda e: boltzmann_field(e - eta_b, donors, T)
                  / surface_field(e, eta_b, T) - 1.05, eta_b + 2, 5)

# Subband solver against the Airy levels of a linear potential
q_step, q_nodes = 0.1e-9, 600
slope = 1e7
linear = -slope * q_step * np.arange(q_nodes)
airy = -ai_zeros(1)[0][0] * (hbar**2 * (q * slope)**2
                             / (2 * m_long * m0))**(1 / 3) / q
assert abs(subbands(linear, q_step, T)[0][0][0] / airy - 1) < 2e-3

# Self-consistent quantum calculation at the same surface field
phi_q = solve_poisson(classical_density(eta_b, T), np.zeros(q_nodes),
                      q_step, field, donors)
for iteration in range(100):
    states = subbands(phi_q, q_step, T)
    new = solve_poisson(quantum_density(states, phi_q, eta_b, T), phi_q,
                        q_step, field, donors)
    error = np.max(np.abs(new - phi_q))
    phi_q = phi_q + 0.8 * (new - phi_q)
    if error < 1e-5:
        break
assert error < 1e-5
states = subbands(phi_q, q_step, T)
n_q = quantum_density(states, phi_q, eta_b, T)(phi_q)[0]
middle = 350
local = Nc * fermi(0.5, eta_b + phi_q[middle] / Vt)
assert abs(n_q[middle] / local - 1) < 0.02  # subband sum gives the local classical density
assert phi_q[0] > phi_fd
ground = states[0][0][0] + phi_q[0]
fermi_q = eta_b * Vt + phi_q[0]

# Incomplete donor ionisation, with spin degeneracy two
def ionised(eta):
    return donors / (1 + 2 * np.exp(eta + donor_depth / Vt))


eta_b_inc = brentq(lambda e: Nc * fermi(0.5, e) - ionised(e), -20, 5)


def incomplete_balance(e):
    donor_part = quad(ionised, eta_b_inc, e)[0]
    total = Nc * (fermi(1.5, e) - fermi(1.5, eta_b_inc)) - donor_part
    return total - eps * field**2 / (2 * k_B * T)


phi_inc = (brentq(incomplete_balance, eta_b_inc, 20) - eta_b_inc) * Vt

# Nonparabolic bands: integral of the density over eta
def integrated_density(alpha):
    c = alpha * Vt
    return 2 / np.sqrt(np.pi) * quad(
        lambda t: np.sqrt(t * (1 + c * t)) * (1 + 2 * c * t)
        * np.logaddexp(0, eta_s - t), 0, 70, limit=200)[0]


assert abs(integrated_density(0) / fermi(1.5, eta_s) - 1) < 1e-6
nonparabolic_change = integrated_density(nonparabolicity) / integrated_density(0) - 1

# Holes, taking equal effective densities of states for a rough size
hole_ratio = (Nc / donors)**2 * np.exp(-gap / Vt)

# Tunnelling from the Fermi level of the quantum calculation
height = (barrier - fermi_q) * q
assert oxide_field * oxide_thickness * q > height
exit_point = height / (q * oxide_field)
action = 2 * exit_point * quad(
    lambda y: np.sqrt(2 * oxide_mass * m0 * height * (1 - y)) / hbar, 0, 1)[0]
tunnel_current = (q**3 * oxide_field**2
                  / (8 * np.pi * h_planck * height * oxide_mass)
                  * np.exp(-action))

T_hot = 400.0
eta_b_hot = bulk_eta(donors, T_hot)
phi_hot = (surface_eta(field, eta_b_hot, T_hot) - eta_b_hot) * k_B * T_hot / q
phi_hot_boltz = boltzmann_bending(field, donors, T_hot)

MV = 1e8
field_scale = np.sqrt(2 * k_B * T * Nc / eps)
screening = np.sqrt(eps * Vt / (q * Nc * fermi(-0.5, eta_b)))
print(f"temperature: {T:.0f} K; thermal voltage: {Vt:.5f} V")
print(f"electron masses: {m_long:.2f}, {m_trans:.2f} m0")
print(f"relative permittivity Si, SiO2: {eps_r_si:.1f}, {eps_r_ox:.1f}")
print(f"ionised donors: {donors/1e6:.2e} cm^-3; Nc: {Nc/1e6:.3e} cm^-3")
print(f"oxide thickness: {oxide_thickness*1e9:.0f} nm")
print(f"oxide field: {oxide_field/MV:.2f} MV/cm")
print(f"silicon surface field: {field/MV:.4f} MV/cm")
print(f"sheet charge magnitude: {eps*field*100:.3f} uC/cm2")
print(f"field scale sqrt(2kTNc/eps): {field_scale/MV:.4f} MV/cm")
print(f"required bracket (Es/scale)^2: {(field/field_scale)**2:.4f}")
print(f"bulk eta: {eta_b:.4f}; surface eta: {eta_s:.4f}")
print(f"F3/2 at surface: {fermi(1.5, eta_s):.4f}")
print(f"F3/2 in bulk: {fermi(1.5, eta_b):.6f}")
print(f"F1/2 in bulk: {fermi(0.5, eta_b):.6f}")
print(f"linear donor term: {(eta_s-eta_b)*fermi(0.5, eta_b):.5f}")
print(f"surface electron density: {Nc*fermi(0.5, eta_s)/1e6:.3e} cm^-3")
print(f"bulk screening length: {screening*1e9:.2f} nm")
print(f"band bending, Fermi-Dirac: {phi_fd:.4f} V")
print(f"band bending, Poisson grid: {profile[0]:.4f} V")
print(f"band bending, Boltzmann: {phi_boltz:.4f} V")
print(f"Fermi-Dirac minus Boltzmann bending: {phi_fd-phi_boltz:.4f} V")
print(f"charge centroid, Fermi-Dirac: {phi_fd/field*1e9:.3f} nm")
print("bending V | field Fermi-Dirac, Boltzmann MV/cm | ratio B/FD")
for bending in (0.05, 0.10, 0.15, 0.20, 0.25):
    f_fd = surface_field(eta_b + bending / Vt, eta_b, T)
    f_b = boltzmann_field(bending / Vt, donors, T)
    print(f"  {bending:.2f} | {f_fd/MV:.4f}, {f_b/MV:.4f} | {f_b/f_fd:.3f}")
print(f"Boltzmann field 5% high at surface eta: {eta_five:.3f}")
print(f"  bending there: {(eta_five-eta_b)*Vt:.4f} V")
print(f"  Fermi-Dirac field there: {surface_field(eta_five, eta_b, T)/MV:.4f} MV/cm")
print(f"band bending, Schrodinger-Poisson: {phi_q[0]:.3f} V")
print(f"quantum minus classical bending: {phi_q[0]-phi_fd:.3f} V")
print(f"lowest level above surface band edge: {ground:.3f} eV")
print(f"Fermi level above surface band edge, quantum: {fermi_q:.3f} eV")
print(f"charge centroid, quantum: {phi_q[0]/field*1e9:.2f} nm")
print(f"equivalent added oxide: {(phi_q[0]-phi_fd)/oxide_field*1e9:.2f} nm")
print(f"donor depth assumed: {donor_depth*1000:.0f} meV")
print(f"bulk ionised fraction: {ionised(eta_b_inc)/donors:.3f}")
print(f"bending change, incomplete ionisation: {(phi_inc-phi_fd)*1000:.2f} mV")
print(f"nonparabolicity assumed: {nonparabolicity:.2f} 1/eV")
print(f"squared-field change at fixed eta: {nonparabolic_change*100:.1f} %")
print(f"bulk hole/electron ratio, gap {gap:.2f} eV: {hole_ratio:.0e}")
print(f"oxide barrier {barrier:.1f} eV, tunnelling mass {oxide_mass:.2f} m0")
print(f"tunnel current, metal-emitter formula: {tunnel_current/1e4:.0e} A/cm2")
print(f"bending at {T_hot:.0f} K, Fermi-Dirac: {phi_hot:.4f} V")
print(f"bending at {T_hot:.0f} K, Boltzmann: {phi_hot_boltz:.4f} V")
print("checks complete")
```

Printed output:

```
temperature: 300 K; thermal voltage: 0.02585 V
electron masses: 0.92, 0.19 m0
relative permittivity Si, SiO2: 11.7, 3.9
ionised donors: 1.00e+17 cm^-3; Nc: 2.744e+19 cm^-3
oxide thickness: 10 nm
oxide field: 5.00 MV/cm
silicon surface field: 1.6667 MV/cm
sheet charge magnitude: 1.727 uC/cm2
field scale sqrt(2kTNc/eps): 0.4684 MV/cm
required bracket (Es/scale)^2: 12.6598
bulk eta: -5.6133; surface eta: 3.9124
F3/2 at surface: 12.6982
F3/2 in bulk: 0.003647
F1/2 in bulk: 0.003644
linear donor term: 0.03472
surface electron density: 1.734e+20 cm^-3
bulk screening length: 12.94 nm
band bending, Fermi-Dirac: 0.2463 V
band bending, Poisson grid: 0.2462 V
band bending, Boltzmann: 0.2108 V
Fermi-Dirac minus Boltzmann bending: 0.0354 V
charge centroid, Fermi-Dirac: 1.478 nm
bending V | field Fermi-Dirac, Boltzmann MV/cm | ratio B/FD
  0.05 | 0.0563, 0.0564 | 1.003
  0.10 | 0.1825, 0.1854 | 1.016
  0.15 | 0.4680, 0.5092 | 1.088
  0.20 | 0.9928, 1.3507 | 1.360
  0.25 | 1.7273, 3.5580 | 2.060
Boltzmann field 5% high at surface eta: -0.474
  bending there: 0.1329 V
  Fermi-Dirac field there: 0.3454 MV/cm
band bending, Schrodinger-Poisson: 0.400 V
quantum minus classical bending: 0.154 V
lowest level above surface band edge: 0.218 eV
Fermi level above surface band edge, quantum: 0.255 eV
charge centroid, quantum: 2.40 nm
equivalent added oxide: 0.31 nm
donor depth assumed: 45 meV
bulk ionised fraction: 0.962
bending change, incomplete ionisation: 0.92 mV
nonparabolicity assumed: 0.50 1/eV
squared-field change at fixed eta: 7.9 %
bulk hole/electron ratio, gap 1.12 eV: 1e-14
oxide barrier 3.1 eV, tunnelling mass 0.42 m0
tunnel current, metal-emitter formula: 1e-11 A/cm2
bending at 400 K, Fermi-Dirac: 0.2985 V
bending at 400 K, Boltzmann: 0.2712 V
checks complete
```
